# Choosing the Reference Energy in Folded-Spectrum Calculations of Quantum Dots: verification in Python

```python
"""Folded-spectrum search for band-edge states of a tight-binding cube.

Result under test: minimizing <(H - E_ref)^2> gives the level of H nearest
E_ref. For E_ref = E_c - d inside the gap the folded condition number is
  max[W(W+2d), U(U-2d)] / min[delta(2d+delta), g(g-2d)],
smallest at d = (g-delta)/2. Minimization over the full Krylov space obeys a
Chebyshev bound on its steps that grows as the square root of this number;
the steps of a three-vector conjugate-gradient method are measured beside it.
Symbols: E_c, E_v conduction and valence edges of the dot; g = E_c - E_v;
delta = spacing from E_c to the next distinct level; W = E_max - E_c;
U = E_c - E_min. Energies in eV, bulk valence edge at zero.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.spatial.distance import cdist

# Rough values in the regime of cuprous oxide; the coupling is a model choice.
CELL = 0.43e-9          # m
BULK_GAP = 2.2          # eV
MASS_E, MASS_H = 1.0, 0.6
COUPLING = 0.5          # eV
SIDE = 7                # cells per edge


def hopping(mass):
    return const.hbar**2 / (2 * mass * const.m_e * CELL**2) / const.e


T_C, T_V = hopping(MASS_E), hopping(MASS_H)


def kron3(a, b, c):
    return sp.kron(sp.kron(a, b), c)


def hamiltonian(side, coupling, periodic=False):
    """Basis order: band (conduction, valence), spin, cell."""
    shift = np.eye(side, k=1)
    if periodic:
        shift[side - 1, 0] = 1.0
    one = np.eye(side)
    kin = 2 * one - shift - shift.T
    grad = (shift - shift.T) / 2          # equals i sin(k) on a plane wave
    kinetic = kron3(kin, one, one) + kron3(one, kin, one) + kron3(one, one, kin)
    d_yz = -kron3(one, grad, grad)
    d_zx = -kron3(grad, one, grad)
    d_xy = -kron3(grad, grad, one)
    sx = np.array([[0, 1], [1, 0]], complex)
    sy = np.array([[0, -1j], [1j, 0]])
    sz = np.diag([1.0 + 0j, -1.0])
    spin_part = sp.kron(sx, d_yz) + sp.kron(sy, d_zx) + sp.kron(sz, d_xy)
    cells = sp.identity(side**3)
    h = kron3(np.diag([1.0, 0.0]), np.eye(2), BULK_GAP * cells + T_C * kinetic)
    h = h + kron3(np.diag([0.0, 1.0]), np.eye(2), -T_V * kinetic)
    h = h + coupling * sp.kron(np.array([[0, 1j], [-1j, 0]]), spin_part)
    return sp.csr_matrix(h)


def fold(h, e_ref):
    def apply(x):
        y = h @ x - e_ref * x
        return h @ y - e_ref * y
    return apply


def minimize(apply, start, error_of, tol, max_steps=5000):
    """Three-vector conjugate gradients for the lowest state of apply."""
    x = start / np.linalg.norm(start)
    ax = apply(x)
    p = None
    for step in range(max_steps):
        if error_of(x) < tol:
            return x, step
        r = ax - np.vdot(x, ax).real * x
        columns = [x, r / np.linalg.norm(r)]
        if p is not None:
            columns.append(p / np.linalg.norm(p))
        q, _ = np.linalg.qr(np.column_stack(columns))
        aq = apply(q)
        small = q.conj().T @ aq
        c = np.linalg.eigh((small + small.conj().T) / 2)[1][:, 0]
        p = q[:, 1:] @ c[1:]
        x = q @ c
        ax = aq @ c
        size = np.linalg.norm(x)
        x, ax = x / size, ax / size
    raise RuntimeError("minimization did not converge")


def krylov_steps(apply, start, target, tol, max_steps=1000):
    """Steps needed by the minimizer over the whole Krylov space."""
    basis = np.zeros((max_steps + 1, len(start)), complex)
    overlap = np.zeros((max_steps + 1, target.shape[1]), complex)
    diagonal, coupling = [], []
    target_dag = target.conj().T.copy()
    basis[0] = start / np.linalg.norm(start)
    overlap[0] = target_dag @ basis[0]
    for n in range(max_steps):
        w = apply(basis[n])
        diagonal.append(np.vdot(basis[n], w).real)
        if n > 0:
            _, y = eigh_tridiagonal(np.array(diagonal), np.array(coupling),
                                    select="i", select_range=(0, 0))
            inside = np.linalg.norm(y[:, 0] @ overlap[:n + 1])**2
            if 1 - inside < tol**2:
                return n
        w = w - diagonal[-1] * basis[n]
        if n > 0:
            w = w - coupling[-1] * basis[n - 1]
        known = basis[:n + 1]
        w = w - (known @ w.conj()).conj() @ known
        coupling.append(np.linalg.norm(w))
        basis[n + 1] = w / coupling[-1]
        overlap[n + 1] = target_dag @ basis[n + 1]
    raise RuntimeError("Krylov space too small")


def mean_energy(h, x):
    return np.vdot(x, h @ x).real


def residual(h):
    return lambda x: np.linalg.norm(h @ x - mean_energy(h, x) * x)


def outside(states):
    """Sine of the angle between a unit vector and the span of states."""
    states_dag = states.conj().T.copy()
    return lambda x: np.linalg.norm(x - states @ (states_dag @ x))


def random_vector(size, seed):
    rng = np.random.default_rng(seed)
    return rng.normal(size=size) + 1j * rng.normal(size=size)


def spectrum_data(levels):
    half = len(levels) // 2
    e_v, e_c = levels[half - 1], levels[half]
    delta = levels[levels > e_c + 1e-7][0] - e_c
    return e_v, e_c, e_c - e_v, delta, levels[-1] - e_c, e_c - levels[0]


def counted_condition(levels, e_ref):
    """Condition number read off the explicitly squared spectrum."""
    lam = (levels - e_ref)**2
    low = lam.min()
    return (lam.max() - low) / (lam[lam > low + 1e-7].min() - low)


def formula_condition(d, g, delta, w, u):
    top = max(w * (w + 2 * d), u * (u - 2 * d))
    return top / min(delta * (2 * d + delta), g * (g - 2 * d))


def chebyshev_steps(kappa, sine0, tol):
    tangent = sine0 / np.sqrt(1 - sine0**2)
    return (np.arccosh(np.sqrt(kappa) * tangent / tol)
            / np.arccosh((kappa + 1) / (kappa - 1)))


# Bulk bands: periodic cluster against the closed dispersion.
ring = 5
k = 2 * np.pi * np.arange(ring) / ring
kx, ky, kz = np.meshgrid(k, k, k, indexing="ij")
kin_k = 6 - 2 * (np.cos(kx) + np.cos(ky) + np.cos(kz))
ec_k, ev_k = BULK_GAP + T_C * kin_k, -T_V * kin_k
s2x, s2y, s2z = np.sin(kx)**2, np.sin(ky)**2, np.sin(kz)**2
root = np.sqrt((ec_k - ev_k)**2 / 4
               + COUPLING**2 * (s2x * s2y + s2y * s2z + s2z * s2x))
mid_k = (ec_k + ev_k) / 2
bands = np.sort(np.repeat(np.concatenate([(mid_k + root).ravel(),
                                          (mid_k - root).ravel()]), 2))
cluster = np.linalg.eigvalsh(hamiltonian(ring, COUPLING, True).toarray())
assert np.allclose(bands, cluster, atol=1e-10)

# Full diagonalization of the dot.
H = hamiltonian(SIDE, COUPLING)
dim = H.shape[0]
assert abs(H - H.conj().T).max() < 1e-14
levels, vectors = np.linalg.eigh(H.toarray())
half = dim // 2
e_v, e_c, gap, delta, w_up, u_down = spectrum_data(levels)
assert e_v < 0 and e_c > BULK_GAP and delta < gap
edge_c, edge_v = vectors[:, half:half + 2], vectors[:, half - 2:half]
assert levels[half + 1] - e_c < 1e-10 and e_v - levels[half - 2] < 1e-10

print(f"Cell edge: {CELL*1e9:.2f} nm; cube edge: {SIDE*CELL*1e9:.2f} nm")
print(f"Masses: electron {MASS_E:.1f}, hole {MASS_H:.1f} m_e")
print(f"Bulk gap: {BULK_GAP:.2f} eV; coupling V: {COUPLING:.2f} eV")
print(f"Hoppings: t_c = {T_C:.4f} eV, t_v = {T_V:.4f} eV")
print(f"Cells: {SIDE**3}; matrix dimension: {dim}")
print(f"Diagonalization: E_v = {e_v:.6f} eV, E_c = {e_c:.6f} eV")
print(f"Dot gap g = {gap:.6f} eV; spacing delta = {delta:.6f} eV")
print(f"W = {w_up:.4f} eV; U = {u_down:.4f} eV")

# Both edges by folding, with references chosen from the bulk gap alone.
start = random_vector(dim, 1)
for name, e_ref, exact, space in (("E_c", 1.5, e_c, edge_c),
                                  ("E_v", 0.6, e_v, edge_v)):
    state, steps = minimize(fold(H, e_ref), start, residual(H), 1e-6)
    found = mean_energy(H, state)
    assert abs(found - exact) < 1e-9 and outside(space)(state) < 1e-4
    up_down = state.reshape(2, 2, -1)
    partner = np.stack([up_down[:, 1].conj(), -up_down[:, 0].conj()], 1).ravel()
    assert abs(np.vdot(state, partner)) < 1e-10
    assert np.linalg.norm(H @ partner - found * partner) < 2e-6
    print(f"Folded {name}: {found:.6f} eV, E_ref {e_ref:.1f} eV, {steps} steps")
    print(f"  difference from diagonalization: {abs(found-exact):.1e} eV")

# Energy error against residual; bound from isolation of the edge level.
for tol in (1e-3, 1e-4, 1e-5):
    state, steps = minimize(fold(H, 1.5), start, residual(H), tol)
    r, error = residual(H)(state), abs(mean_energy(H, state) - e_c)
    bound = r**2 / (delta - error)
    assert error <= r and error <= bound + 1e-12
    print(f"Residual {r:.1e} eV: error {error:.1e}, bound {bound:.1e} eV")

# Exact midgap reference: the folded minimum is a mixture of both edges.
both = np.hstack([edge_c, edge_v])
mixed, _ = minimize(fold(H, (e_c + e_v) / 2), start, outside(both), 1e-7)
weight = np.linalg.norm(edge_c.conj().T @ mixed)**2
mixed_residual = residual(H)(mixed)
assert mixed_residual > 0.05
assert abs(mixed_residual - gap * np.sqrt(weight * (1 - weight))) < 1e-5
print(f"Midgap reference: conduction weight {weight:.3f}")
print(f"  residual of the mixture: {mixed_residual:.3f} eV")

# Larger uncoupled cube: folded solver against the closed sine-wave energy.
big = 12
H_big = hamiltonian(big, 0.0)
state, steps = minimize(fold(H_big, 1.5), random_vector(H_big.shape[0], 2),
                        residual(H_big), 1e-6)
closed = BULK_GAP + 6 * T_C * (1 - np.cos(np.pi / (big + 1)))
big_error = abs(mean_energy(H_big, state) - closed)
assert big_error < 1e-9
print(f"Uncoupled {big}^3 cube (dimension {H_big.shape[0]}): {steps} steps")
print(f"  closed form {closed:.6f} eV, difference {big_error:.1e} eV")

# Condition-number formula and the best reference, from the squared spectrum.
grid = np.linspace(0, 0.49 * gap, 401)
counted = np.array([counted_condition(levels, e_c - d) for d in grid])
formula = np.array([formula_condition(d, gap, delta, w_up, u_down)
                    for d in grid])
assert np.allclose(counted, formula, rtol=1e-6)
d_best = (gap - delta) / 2
d_scan = grid[counted.argmin()]
assert abs(d_scan - d_best) <= 1.01 * (grid[1] - grid[0])
print(f"Best offset d*: formula {d_best:.4f} eV, scan {d_scan:.4f} eV")
print(f"Best E_ref = {e_c-d_best:.4f} eV; folded gap {delta*gap:.4f} eV^2")

# Steps to a fixed angular error, averaged over random starts.
ANGLE = 1e-5
starts = [random_vector(dim, seed) for seed in (11, 12, 13)]
error_c = outside(edge_c)


def measured_steps(apply, kappa):
    """Mean steps: full Krylov minimizer, its bound, three-vector method."""
    rows = []
    for vec in starts:
        sine0 = error_c(vec / np.linalg.norm(vec))
        bound = chebyshev_steps(kappa, sine0, ANGLE)
        full = krylov_steps(apply, vec, edge_c, ANGLE)
        assert full <= np.ceil(bound)
        three = minimize(apply, vec, error_c, ANGLE)[1]
        # F is never lower in the smaller space; the angle follows it closely.
        assert three >= 0.8 * full
        rows.append((full, bound, three))
    return np.mean(rows, axis=0)


# Direct minimization: valence levels are lifted to the top of the spectrum.
valence = vectors[:, :half]
lifted = valence * (levels[-1] - levels[:half])
valence_dag = valence.conj().T.copy()
kappa_dir = w_up / delta
full_dir, bound_dir, three_dir = measured_steps(
    lambda x: H @ x + lifted @ (valence_dag @ x), kappa_dir)
print(f"Step counts: angle error {ANGLE:.0e} rad, mean of {len(starts)} starts")
print("Columns: kappa | full Krylov | Chebyshev bound | three-vector")
print(f"Direct: {kappa_dir:.1f} | {full_dir:.1f} | {bound_dir:.1f} | "
      f"{three_dir:.1f}")
offsets = [0.0, 0.03 * gap, 0.10 * gap, 0.25 * gap, d_best, 0.495 * gap]
kappas, full_counts, three_counts = [], [], []
for d in offsets:
    kappa = counted_condition(levels, e_c - d)
    full, bound, three = measured_steps(fold(H, e_c - d), kappa)
    kappas.append(kappa)
    full_counts.append(full)
    three_counts.append(three)
    print(f"Folded d = {d:.4f} eV: {kappa:.1f} | {full:.1f} | {bound:.1f} | "
          f"{three:.1f}")
slope_full = np.polyfit(np.log(kappas[:5]), np.log(full_counts[:5]), 1)[0]
slope_three = np.polyfit(np.log(kappas[:5]), np.log(three_counts[:5]), 1)[0]
# Few well-separated levels let the full Krylov method beat the square root.
assert 0.25 < slope_full < 0.60
full_best, full_edge = full_counts[4] / full_dir, full_counts[0] / full_dir
three_best, three_edge = three_counts[4] / three_dir, three_counts[0] / three_dir
root_best = np.sqrt(kappas[4] / kappa_dir)
root_edge = np.sqrt(kappas[0] / kappa_dir)
assert abs(full_best / root_best - 1) < 0.4
assert full_edge > 2 * full_best and three_edge > 2 * three_best
print(f"Exponent of steps in kappa (d <= d*): full Krylov {slope_full:.3f}, "
      f"three-vector {slope_three:.3f}")
print(f"Step ratio to direct at d*: full {full_best:.2f}, "
      f"three-vector {three_best:.2f}, sqrt-kappa {root_best:.2f}")
print(f"Step ratio to direct at edge: full {full_edge:.2f}, "
      f"three-vector {three_edge:.2f}, sqrt-kappa {root_edge:.2f}")
print(f"Ratio of H products, three-vector: d* {2*three_best:.2f}, "
      f"edge {2*three_edge:.2f}")

# Growth with size, from full spectra of two cubes.
small_side = 5
small_levels = np.linalg.eigvalsh(hamiltonian(small_side, COUPLING).toarray())
_, c_small, g_small, delta_small, _, _ = spectrum_data(small_levels)
edge_small = counted_condition(small_levels, c_small)
best_small = counted_condition(small_levels,
                               c_small - (g_small - delta_small) / 2)
log_size = np.log((SIDE + 1) / (small_side + 1))
growth_edge = np.log(kappas[0] / edge_small) / log_size
growth_best = np.log(kappas[4] / best_small) / log_size
assert 3.3 < growth_edge < 4.6 and 1.6 < growth_best < 2.5
print(f"{small_side}^3 cube: kappa edge {edge_small:.1f}, d* {best_small:.1f}")
print(f"Exponents of kappa in (L+1): edge {growth_edge:.2f}, "
      f"d* {growth_best:.2f}")

# Sizes of neglected effects; rough inputs for cuprous oxide.
# The attraction is first order, with the inner permittivity everywhere. For a
# dot in vacuum, surface polarization adds roughly 0.66 eV to it, which nearly
# cancels the polarization energies of the two carriers in an optical transition.
# The polarization is the leading term for a sphere of equal volume; the leakage
# is a continuum estimate.
EPS_IN, BARRIER, SPLIT_OFF, TEMPERATURE = 7.0, 3.0, 0.13, 300.0
coulomb = const.e / (4 * np.pi * const.epsilon_0)      # eV m
density_e = (abs(edge_c[:, 0])**2).reshape(4, -1).sum(0)
density_h = (abs(edge_v[:, 0])**2).reshape(4, -1).sum(0)
places = np.indices((SIDE,) * 3).reshape(3, -1).T * CELL
distance = cdist(places, places)
ball = (3 / (4 * np.pi))**(1 / 3)                      # equal-volume radius
np.fill_diagonal(distance, 5 * ball * CELL / 6)        # mean 1/r in one cell
attraction = coulomb / EPS_IN * density_e @ (1 / distance) @ density_h
polarization = coulomb / (2 * ball * SIDE * CELL) * (1 - 1 / EPS_IN)
decay = CELL * np.sqrt(T_C / BARRIER)
leakage = 4 * decay / ((SIDE + 1) * CELL) * (e_c - BULK_GAP)
thermal = const.k * TEMPERATURE / const.e
boltzmann = np.exp(-(levels[half:] - e_c) / thermal)
excited = 1 - boltzmann[:2].sum() / boltzmann.sum()
print(f"Rough inputs: permittivity {EPS_IN:.0f}, barrier {BARRIER:.0f} eV")
print(f"Neglected electron-hole attraction, no surface term: {attraction:.3f} eV")
print(f"Neglected polarization per carrier, vacuum: {polarization:.2f} eV")
print(f"Neglected barrier leakage, electron: {leakage:.3f} eV "
      f"(decay {decay*1e9:.3f} nm)")
print(f"Hole confinement {-e_v:.3f} eV; lower valence band {SPLIT_OFF:.2f} eV away")
print(f"Electron outside lowest level at {TEMPERATURE:.0f} K: "
      f"{100*excited:.1f} %")
print("all assertions hold")
```

Printed output:

```
Cell edge: 0.43 nm; cube edge: 3.01 nm
Masses: electron 1.0, hole 0.6 m_e
Bulk gap: 2.20 eV; coupling V: 0.50 eV
Hoppings: t_c = 0.2061 eV, t_v = 0.3434 eV
Cells: 343; matrix dimension: 1372
Diagonalization: E_v = -0.160153 eV, E_c = 2.297202 eV
Dot gap g = 2.457355 eV; spacing delta = 0.093552 eV
W = 2.2825 eV; U = 6.2626 eV
Folded E_c: 2.297202 eV, E_ref 1.5 eV, 102 steps
  difference from diagonalization: 1.4e-12 eV
Folded E_v: -0.160153 eV, E_ref 0.6 eV, 70 steps
  difference from diagonalization: 1.1e-12 eV
Residual 9.9e-04 eV: error 2.3e-06, bound 1.1e-05 eV
Residual 9.7e-05 eV: error 1.7e-08, bound 1.0e-07 eV
Residual 9.7e-06 eV: error 2.5e-10, bound 1.0e-09 eV
Midgap reference: conduction weight 0.714
  residual of the mixture: 1.110 eV
Uncoupled 12^3 cube (dimension 6912): 199 steps
  closed form 2.235926 eV, difference 5.7e-12 eV
Best offset d*: formula 1.1819 eV, scan 1.1800 eV
Best E_ref = 1.1153 eV; folded gap 0.2299 eV^2
Step counts: angle error 1e-05 rad, mean of 3 starts
Columns: kappa | full Krylov | Chebyshev bound | three-vector
Direct: 24.4 | 29.3 | 42.3 | 38.7
Folded d = 0.0000 eV: 4481.2 | 248.0 | 669.2 | 690.0
Folded d = 0.0737 eV: 1698.6 | 194.3 | 401.9 | 422.3
Folded d = 0.2457 eV: 660.4 | 135.7 | 244.5 | 257.3
Folded d = 0.6143 eV: 254.9 | 88.3 | 148.0 | 153.0
Folded d = 1.1819 eV: 106.2 | 59.3 | 93.1 | 96.3
Folded d = 1.2164 eV: 397.2 | 69.7 | 187.0 | 135.3
Exponent of steps in kappa (d <= d*): full Krylov 0.388, three-vector 0.528
Step ratio to direct at d*: full 2.02, three-vector 2.49, sqrt-kappa 2.09
Step ratio to direct at edge: full 8.45, three-vector 17.84, sqrt-kappa 13.55
Ratio of H products, three-vector: d* 4.98, edge 35.69
5^3 cube: kappa edge 1562.2, d* 55.4
Exponents of kappa in (L+1): edge 3.66, d* 2.26
Rough inputs: permittivity 7, barrier 3 eV
Neglected electron-hole attraction, no surface term: 0.178 eV
Neglected polarization per carrier, vacuum: 0.33 eV
Neglected barrier leakage, electron: 0.013 eV (decay 0.113 nm)
Hole confinement 0.160 eV; lower valence band 0.13 eV away
Electron outside lowest level at 300 K: 7.6 %
all assertions hold
```
